\section*{Image energy of a dipole in a cubic vacuum supercell}

\section*{Setting and conventions}

The formation energy of a defect can require the energy of a free molecule as a reference. The molecule is placed in a vacuum supercell and repeated periodically. If it is polar, its energy then contains an interaction with its own copies. This question finds that spurious energy and corrects for it.

A neutral, rigid charge distribution with dipole moment $\mathbf p$ sits at every site $\mathbf R$ of a simple cubic lattice of cell length $L$ and volume $V=L^3$. The dipole moment points from negative to positive charge. \emph{Conducting boundary conditions} mean that the electrostatic potential is periodic, so that the electric field averaged over a cell is zero. Write $k=1/(4\pi\varepsilon_0)$, with $ke^2=14.400$ eV\,\AA. The spurious energy is
\[
U=U_{\rm per}-U_{\rm iso},
\]
the electrostatic energy per cell of the periodic system minus that of one isolated distribution.

\section*{Part (a): energy and image field}

\textbf{Question.} Show that in the point-dipole limit $U=-\tfrac12\,\mathbf p\cdot\mathbf E_{\rm img}$, where $\mathbf E_{\rm img}$ is the field of all the images at the origin. Explain the factor one half.

\textbf{Answer.} The field energy in one cell is $\tfrac{\varepsilon_0}{2}\int_{\rm cell}|\nabla\phi_{\rm per}|^2\,d^3r$. Integrate by parts. The surface terms on opposite faces cancel because $\phi_{\rm per}$ is periodic, and $-\varepsilon_0\nabla^2\phi_{\rm per}=\rho$ in the cell. Hence
\[
U_{\rm per}=\tfrac12\int_{\rm cell}\rho\,\phi_{\rm per}\,d^3r,
\qquad
U_{\rm iso}=\tfrac12\int\rho\,\phi_{\rm iso}\,d^3r .
\]
The second form follows in the same way, since the surface term of an isolated neutral distribution vanishes at infinity. With $\psi=\phi_{\rm per}-\phi_{\rm iso}$,
\[
U=\tfrac12\int\rho\,\psi\,d^3r .
\]
The sources of $\psi$ are the images, which lie outside the central distribution, so $\psi$ is smooth there and can be expanded:
\[
U=\tfrac12\Big[\psi(0)\int\rho\,d^3r+\nabla\psi(0)\cdot\int\mathbf r\rho\,d^3r+\dots\Big].
\]
The first integral is zero by neutrality and the second is $\mathbf p$. If the distribution shrinks to size $s$ at fixed $\mathbf p$, its charges grow as $p/s$ and its second moments fall as $ps$. The omitted terms therefore vanish as $s\to0$. Since $\mathbf E_{\rm img}=-\nabla\psi(0)$,
\begin{equation}
U=-\tfrac12\,\mathbf p\cdot\mathbf E_{\rm img}.
\label{half}
\end{equation}
A dipole in a fixed external field would have energy $-\mathbf p\cdot\mathbf E$. Here the field comes from copies of the dipole itself. Each pair interaction is shared by two cells, so one cell owns half of it.

\section*{Part (b): the lattice of unit charges}

\textbf{Question.} Let $g(\mathbf r)$ be the periodic solution of
\[
\nabla^2g=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big].
\]
Near the origin write $g=1/r+h$. Find the second derivatives of $h$ at the origin. Why is the term $1/V$ needed?

\textbf{Answer.} The integral of $\nabla^2g$ over a cell equals the flux of $\nabla g$ through its faces, which is zero for a periodic function. The right-hand side must therefore integrate to zero. The uniform background $-1/V$ ensures this.

Near the origin only the site $\mathbf R=0$ contributes a delta function. Because $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, subtraction gives
\[
\nabla^2h=\frac{4\pi}{V},
\]
and $h$ is smooth. It also has the symmetry of the cube. The reflection $x\to-x$ changes the sign of $\partial_x\partial_yh(0)$ but leaves $h$ unchanged, so this derivative is zero, and likewise for the other mixed derivatives. Rotations by $90^\circ$ exchange the axes, so the three diagonal derivatives are equal. Their sum is $4\pi/V$, and therefore
\begin{equation}
\partial_i\partial_jh(0)=\frac{4\pi}{3V}\,\delta_{ij}.
\label{hess}
\end{equation}
In a non-cubic cell the sum is still $4\pi/V$, but symmetry no longer forces the three diagonal values to be equal. The energy can then depend on the direction of $\mathbf p$.

\section*{Part (c): the dipole lattice}

\textbf{Question.} Obtain $\mathbf E_{\rm img}$ and $U$ for a point dipole.

\textbf{Answer.} Build the dipole from charges $\pm Q$ at $\pm\mathbf s/2$, with $\mathbf p=Q\mathbf s$. The potential of the lattice is
\[
\phi_{\rm per}=kQ\big[g(\mathbf r-\mathbf s/2)-g(\mathbf r+\mathbf s/2)\big]
\;\longrightarrow\;-k\,\mathbf p\cdot\nabla g
\qquad(s\to0,\ \mathbf p\ \text{fixed}).
\]
The backgrounds of the two charges cancel, and the potential is periodic, as the boundary condition requires. The part of $g$ equal to $1/r$ gives the potential of the isolated dipole, $k\,\mathbf p\cdot\mathbf r/r^3$. The rest is $\psi=-k\sum_jp_j\partial_jh$. Using \eqref{hess},
\begin{equation}
E_{{\rm img},i}=-\partial_i\psi(0)=k\sum_jp_j\,\partial_i\partial_jh(0)
=\frac{4\pi k}{3V}\,p_i .
\label{field}
\end{equation}
The image field is parallel to the dipole. Equation \eqref{half} then gives
\begin{equation}
U=-\frac{2\pi k\,p^2}{3V}.
\label{main}
\end{equation}
The energy is negative because the dipole lies along the field of its images. It does not depend on the orientation of $\mathbf p$, and it falls as $L^{-3}$.

\section*{Part (d): numbers}

\textbf{Question.} Evaluate the image field and $U$ for $p=1\ e$\,\AA\ and $L=10$ \AA. What must be added to the computed energy? What cell length reduces the error to 1 meV?

\textbf{Answer.} The volume is $1000$ \AA$^3$. From \eqref{field},
\[
E_{\rm img}=\frac{4\pi}{3}\,\frac{14.400}{1000}\ \text{V/\AA}
=0.0603\ \text{V/\AA}=6.03\ \text{MV/cm}.
\]
Half of this, multiplied by $1\ e$\,\AA, gives
\[
U=-\frac{2\pi}{3}\,\frac{14.400}{1000}\ \text{eV}=-0.0302\ \text{eV}.
\]
The periodic energy is too low, so $0.0302$ eV must be added to recover the isolated energy. Since $|U|\propto L^{-3}$ at fixed $p$, an error of 1 meV requires
\[
L=10\,(30.16)^{1/3}\ \text{\AA}=31.1\ \text{\AA}.
\]
Applying the correction is much cheaper than enlarging the cell.

The thermal energy at 300 K is $0.0259$ eV, so $|U|/k_BT=1.17$. Suppose that forming a defect takes one such molecule from a reservoir whose chemical potential is set by the uncorrected energy. The formation energy is then too high by $0.030$ eV. For dilute defects in equilibrium at 300 K, the predicted concentration is too low by a factor $e^{1.17}\approx3.2$.

\section*{Part (e): what the boundary does}

\textbf{Question.} Sum the fields of the images directly over a sphere centred on the dipole. Reconcile the answer with \eqref{field}, and explain why a long needle along $\mathbf p$ behaves differently.

\textbf{Answer.} The field at the origin of a dipole at $\mathbf R$ is $k[3(\mathbf p\cdot\mathbf R)\mathbf R-R^2\mathbf p]/R^5$. In a cubic-symmetric set of sites, $\sum R_iR_j/R^5=\tfrac13\delta_{ij}\sum1/R^3$. The two terms cancel, and the sum is zero for every radius of the sphere.

A finite sphere in vacuum does not have zero average field. Its polarization $\mathbf P=\mathbf p/V$ leaves a surface charge density $P\cos\theta$, whose field at the centre, along $\mathbf P$, is
\[
E_{\rm surf}=-k\int P\cos^2\theta\,d\Omega=-\frac{4\pi k}{3}P .
\]
A conductor around the sphere supplies charge that cancels this surface charge. Removing $E_{\rm surf}$ from a total of zero leaves $+4\pi kp/(3V)$, in agreement with \eqref{field}. With a vacuum boundary around a large sphere, the image field at the central dipole would be zero.

In a needle of radius $a$ and half-length $\ell\gg a$, the polarization charge sits on the two distant ends. Treated as point charges $\pm\pi a^2P$, they give the field $-2\pi ka^2P/\ell^2$, which vanishes as $\ell/a\to\infty$. This continuum picture leaves out a lattice correction that falls rapidly as $a$ grows. For $a$ of a few cell lengths it is negligible, and the direct sum tends to the conducting value. A thinner needle keeps a lattice correction however long it is: $E_{\rm img}V/(kp)$ tends to $4\zeta(3)=4.808$ for a single column, to $4.226$ for $a=L$ and to $4.1891$ for $a=2L$. For $a=4L$ and $\ell=1000L$, numerical summation gives $E_{\rm img}V/(kp)=4.18869$, while $4\pi/3=4.18879$. The end-charge estimate is $-2\pi\times16/10^6=-0.00010$, which accounts for the difference.

\section*{Part (f): the same energy in reciprocal space}

\textbf{Question.} A plane-wave calculation drops the term with reciprocal vector $\mathbf G=0$. For a dipole smeared by a Gaussian of standard deviation $\sigma$, with Fourier transform $\rho_{\mathbf G}=-i\,\mathbf p\cdot\mathbf G\,e^{-\sigma^2G^2/2}$, show that this omission produces \eqref{main}.

\textbf{Answer.} Poisson's equation gives $\phi_{\mathbf G}=4\pi k\rho_{\mathbf G}/G^2$, so
\[
U_{\rm per}=\frac{2\pi k}{V}\sum_{\mathbf G\ne0}
\frac{(\mathbf p\cdot\mathbf G)^2}{G^2}e^{-\sigma^2G^2}
=\frac{2\pi kp^2}{3V}\sum_{\mathbf G\ne0}e^{-\sigma^2G^2}.
\]
The last step uses cubic symmetry, which replaces $(\mathbf p\cdot\mathbf G)^2$ by $p^2G^2/3$ in the sum. For the isolated dipole, the sum over $\mathbf G$ becomes $V\int d^3q/(2\pi)^3$:
\[
U_{\rm iso}=\frac{2\pi kp^2}{3}\int\frac{d^3q}{(2\pi)^3}e^{-\sigma^2q^2}
=\frac{2\pi kp^2}{3}\,\frac{1}{8\pi^{3/2}\sigma^3}
=\frac{kp^2}{12\sqrt\pi\,\sigma^3}.
\]
To compare them, apply the Poisson summation formula to the full sum, including $\mathbf G=0$:
\[
\sum_{\mathbf G}e^{-\sigma^2G^2}
=\frac{V}{8\pi^{3/2}\sigma^3}\sum_{\mathbf R}e^{-R^2/4\sigma^2}.
\]
This formula holds because the periodic function $V\sum_{\mathbf R}f(\mathbf r+\mathbf R)$ has as its Fourier coefficients the transform of $f$ at $\mathbf G$. Setting $\mathbf r=0$ gives the stated equality.

The term $\mathbf R=0$ reproduces $U_{\rm iso}$. The terms $\mathbf R\ne0$ come from overlap of the Gaussians and are negligible for $\sigma\ll L$. What remains is minus the omitted $\mathbf G=0$ term, whose exponential equals one:
\[
U_{\rm per}-U_{\rm iso}=-\frac{2\pi kp^2}{3V}.
\]
For $p=1\ e$\,\AA, $\sigma=0.8$ \AA\ and $L=10$ \AA, numerical evaluation gives $U_{\rm per}=1.29213$ eV and $U_{\rm iso}=1.32229$ eV. Their difference is $-0.03016$ eV. The separate energies depend on the smearing, but their difference does not while overlap is negligible. The identification with the omitted term relies on the cubic average, because the limit of $(\mathbf p\cdot\mathbf G)^2/G^2$ as $\mathbf G\to0$ depends on direction. In a tetragonal cell with $c/a=2$, $U$ is $2.16$ times $-2\pi kp^2/(3V)$ for $\mathbf p\perp c$ and $-1.31$ times it, hence positive, for $\mathbf p\parallel c$. The average over the three axes keeps the cubic value.

\section*{Part (g): finite size and polarizability}

\textbf{Question.} Estimate the change in $U$ when the dipole consists of charges $\pm e$ separated by $1$ \AA. Then derive the effect of an axial polarizability volume $\alpha$, with $\mathbf p$ along the molecular axis.

\textbf{Answer.} For two charges, each self-image term contributes $\tfrac12ke^2h(0)$, and the two cross terms together contribute $-ke^2h(\mathbf s)$. Thus
\[
U=ke^2\,[h(0)-h(\mathbf s)] .
\]
Ewald summation evaluates $h$ by splitting the Coulomb potential into a short-range part, summed over lattice sites, and a smooth part, summed over reciprocal vectors. With $L=10$ \AA\ it gives $-0.0306$ eV for $\mathbf s$ along $[100]$ and $-0.0299$ eV along $[111]$. Relative to the point dipole, the magnitude changes by $+1.5\%$ and $-1.0\%$.

The opposite signs follow from symmetry. After the quadratic term, the next term in $h$ satisfies Laplace's equation and has cubic symmetry, so it is proportional to $x^4+y^4+z^4-\tfrac35r^4$. This equals $\tfrac25r^4$ along $[100]$ and $-\tfrac4{15}r^4$ along $[111]$, a ratio of $-2/3$. Its size relative to the quadratic term falls as $(s/L)^2$.

For a polarizable molecule, let $m$ be the total dipole in the cell. Creating the induced part $m-p$ costs $k(m-p)^2/(2\alpha)$ in linear response, so the energy relative to the isolated molecule is
\[
W(m)=\frac{k(m-p)^2}{2\alpha}-\frac{2\pi k}{3V}m^2 .
\]
Define $x=4\pi\alpha/(3V)$. Setting $dW/dm=0$ gives $m-p=xm$, hence $m=p/(1-x)$. This is a minimum for $x<1$. Substitution yields
\begin{equation}
W=\frac{k}{2\alpha}(x^2-x)m^2=-\frac{kx\,p^2}{2\alpha(1-x)}
=-\frac{2\pi kp^2}{3V}\,\frac1{1-x}.
\label{pol}
\end{equation}
The images enhance the dipole, which makes the spurious energy more negative.

\section*{Part (h): a real molecule}

\textbf{Question.} Restricted Hartree--Fock theory in the def2-TZVPD basis, at a chosen bond length of $1.56$ \AA, gives free LiF a dipole of $1.343\ e$\,\AA. The change of dipole in small opposite axial fields gives $\alpha=1.078$ \AA$^3$. Find the image energy for $L=10$ \AA\ and discuss the validity of the model.

\textbf{Answer.} The rigid-dipole energy is
\[
U=-0.03016\times(1.3434)^2\ \text{eV}=-0.0544\ \text{eV}.
\]
Here $x=4\pi(1.078)/(3000)=0.0045$, so \eqref{pol} gives $-0.0547$ eV, an increase in magnitude of $0.45\%$. A Hartree--Fock calculation in the field $4\pi km/(3V)$, iterated until field and dipole agree, also gives $-0.0547$ eV once $\tfrac12 mE_{\rm img}$ is added back, so that the interaction with the images is counted with the factor one half of part (a). It includes the coupling to the images through the dipole alone. The last digits depend on the basis: aug-cc-pVTZ gives $p=1.341\ e$\,\AA, $\alpha=1.089$ \AA$^3$, and energies of $-0.0543$ and $-0.0545$ eV. The same polarizability would change the $1\ e$\,\AA\ result from $-0.0302$ to $-0.0303$ eV.

The chosen $1\ e$\,\AA\ is thus a realistic moment for a strongly polar molecule, but it is large for many reference molecules. Water has roughly $0.4\ e$\,\AA, for which \eqref{main} gives about $-0.005$ eV in the same cell. With the LiF bond midpoint at the cell centre, the density outside the cell integrates to about $2\times10^{-5}$ electrons, out of 12, in this calculation, so overlap between images is small. This figure depends on the basis and is $3\times10^{-5}$ in aug-cc-pVTZ. For the $1\ e$\,\AA\ example, the largest of the estimated corrections is the $1.5\%$ from finite extent, or about $0.0004$ eV. For real molecules the size and sign of this correction depend on the higher moments and on the orientation, and it can be larger or smaller. The quartic term of $h$, evaluated with the moments of the Hartree--Fock charge density, adds $-0.0014$ eV ($+2.6\%$ in magnitude) for LiF along $[100]$ and $+0.0009$ eV ($-1.7\%$) along $[111]$. This exceeds the polarization effect, so for the Hartree--Fock density the dipole alone gives the LiF image energy to about $0.001$ eV. For water, whose quadrupole is large, the same term is about $+0.0007$ eV, some $14\%$ of the dipole term, when the dipole lies along a cell axis and the molecular plane is parallel to a cell face. Turning the plane by $45^\circ$ about the dipole changes it to about $-0.0001$ eV. For hydrogen fluoride along $[100]$ it is only $+0.00005$ eV, about $1\%$ of the dipole term. The LiF values also omit electron correlation, vibration and relaxation of the bond length. Correlation matters more than the corrections above: in the same basis MP2 gives $p=1.312\ e$\,\AA\ and $U=-0.0519$ eV, and the PBE functional gives $p=1.270\ e$\,\AA\ and $U=-0.0486$ eV. The correction should use the dipole of the method that produced the periodic energy.

Equation \eqref{main} does not apply unchanged to a dipolar defect inside a solid, because the host screens the interaction. Nor is it sufficient for a charged cell, where monopole terms appear and the dipole moment depends on the choice of origin.
